ZERO-ORDER DECAY OF AMMONIA ON HOT TUNGSTEN: COMMENTS ON THE nTH-ORDER LAW

The law. Let −dc/dt = k cⁿ with constant k > 0, c(0) = c0 > 0 and n ≥ 0. Then, for n ≠ 1,

(1) c^(1−n) = c0^(1−n) + (n−1)kt, as long as c > 0
(2) t½ = (2^(n−1) − 1) / ((n−1) k c0^(n−1))
(3) t* = c0^(1−n) / ((1−n)k), the extinction time, for n < 1

Comment 1, on "separate and integrate".
Dividing by cⁿ requires c > 0. The time to fall from c0 to c is then kt = ∫ x^(−n) dx, taken from c to c0. This gives (1), and c = c0/2 gives (2). As c → 0 the integral converges for n < 1, which gives (3). For n ≥ 1 it diverges, so c stays positive at every finite time.

Comment 2, on what follows t*.
Equation (1) must be dropped at t*. For n = 1/2 it reads √c = √c0 − kt/2. Squaring this and running past t* would make c rise again and return to c0 at 2t*, although the rate law forbids any increase. Since c cannot increase and cannot be negative, it stays at zero. For n = 0 the rate law needs a supplement: the rate is k for c > 0 and zero for c = 0. Hence c = c0 − kt up to t* = c0/k, and c = 0 afterwards.

Comment 3, on the limit n → 1.
Put m = n − 1. Then (2^m − 1)/m → ln 2 and c0^m → 1, so t½ → (ln 2)/k.

Comment 4, on the link between t½ and t*.
Each new half-life starts from half the concentration, so by (2) it is 2^(n−1) times the one before. For n < 1 these times form a convergent geometric series with the sum t* = t½/(1 − 2^(n−1)). For n = 0 this is t* = 2t½.

Comment 5, on "the tail forgets c0".
For n > 1 and (n−1)kt c0^(n−1) ≫ 1, equation (1) becomes c ≈ ((n−1)kt)^(−1/(n−1)), without c0. Differentiating (1) at fixed t shows how the memory fades:

∂ln c/∂ln c0 = (c/c0)^(n−1)

For n > 1 this tends to zero as c falls. For n = 1 it stays at 1. For n = 0 it equals c0/c and grows without bound towards extinction: a small excess in c0 remains as the same absolute excess in c, while c itself runs out.

Comment 6, on what k means for a hot wire.
Take a closed bulb of volume V holding well-mixed ideal gas at temperature Tg, and a tungsten wire of area A at temperature Tw. Each unit of wire area consumes r molecules of NH3 per unit time, whatever the gas composition, as long as NH3 is present. Then n = 0 and k = rA/V. Because r counts NH3 molecules consumed, the coefficient 2 in 2 NH3 → N2 + 3 H2 is not written again in the rate law. With N0 = c0V molecules at the start,

t* = c0/k = N0/(rA)

Two molecules become four, so at constant Tg the total pressure is 2p0 − p, where p is the NH3 pressure and p0 its initial value. It reads (3/2)p0 at t½ and 2p0 at t*.

QUESTION OF RESPONSE

A model bulb has V = 500 cm³, A = 2 cm², Tg = 300 K, p0 = 20000 Pa and Tw = 1100 K. The assumed rate is r = 5 × 10¹⁷ cm⁻² s⁻¹ at this Tw. It follows an Arrhenius law in Tw with an assumed activation energy E = 1.8 eV. These values give t½ = 1210 s and t* = 2410 s. How do the two times respond when one condition is changed and the others are kept?

Change A: the filling pressure p0 is doubled.
Reasoning: The wire removes the same number of molecules per second from twice the supply. Both times rise by the factor 2.
Calculation: By (2) with n = 0, t½ = c0/(2k) goes from 1210 s to 2410 s, and t* goes to 4830 s. The total pressure climbs at k kB Tg = 8.28 Pa/s in both runs. The response identifies the order, since t½ ∝ c0^(1−n): the same doubling would leave t½ unchanged for n = 1 and halve it for n = 2.

Change B: the wire is heated to 1150 K.
Reasoning: r rises, so both times fall by a common factor. Its size follows roughly from the slope d ln t*/dTw = −E/(kB Tw²) at the initial Tw. Extended over the whole step, this slope gives a factor of 0.422.
Calculation: The Arrhenius law gives the factor exp[−(E/kB)(1/Tw − 1/Tw′)] = 0.438, where Tw′ is the new wire temperature. Thus t* becomes 1060 s and t½ becomes 529 s. The slope estimate overstates the fall because its exponent has Tw² in the denominator where the full expression has the larger product Tw Tw′.

Change C: the gas is at 360 K, with the wire temperature unchanged.
Reasoning: The answer depends on what is held fixed. If the bulb is filled to the same p0 at the higher Tg, it contains fewer molecules and both times fall. If it is filled and sealed at the original Tg and its gas is then warmed before the wire is switched on, N0 is unchanged and so are both times.
Calculation: In the first case N0 = p0V/(kB Tg), so the times scale as 1/Tg. The factor is 0.833, and t* becomes 2010 s. In the second case t* stays at 2410 s, although the initial pressure rises to 2.40 × 10⁴ Pa.

Change D: the order becomes 1/2, with the same initial rate.
Reasoning: The constants k for two orders have different units, so the initial rate v0 = k c0ⁿ is the quantity to hold fixed. For n = 1/2 the rate then drops as c falls, while for n = 0 it does not. Both times lengthen, and t* lengthens by the larger factor because the slowest stage comes last.
Calculation: With k = v0/c0ⁿ, (3) gives t* = c0/((1−n)v0), which doubles to 4830 s. Equation (2) gives t½ = (2 − √2)c0/v0 in place of c0/(2v0). This is a factor of 1.17, so t½ becomes 1410 s.

Change E: the surface is no longer saturated at low concentration.
Reasoning: Replace the constant rate k by kc/(c + b), with k unchanged. The rate is now lower at every c > 0, so t½ rises. For c ≪ b the law becomes first order with rate constant k/b, so finite extinction is lost however small b > 0 is.
Calculation: Integration gives kt = c0 − c + b ln(c0/c), which diverges as c → 0. The half-life is multiplied by 1 + 2(b/c0) ln 2. For an assumed b = 0.02 c0 this factor is 1.03, and t½ becomes 1240 s. At the former extinction time a fraction x of the ammonia remains, given by x = −(b/c0) ln x, so x = 0.0572. The half-life thus changes by a finite factor, while t* changes from finite to infinite.